# Kirk-Effect Onset in a Fully Depleted Collector: Two Derivations, part 2

In the Kirk effect, the base of an npn transistor spreads into the collector above an onset current density $J_K$. The collector, $0<x<W$, has uniform donor density $N$ and permittivity $\varepsilon$. The p-type base lies to its left, the n-type subcollector to its right.

The potential $\phi$ rises from base to subcollector by $V=V_{CB}+V_{bi}$, the junction's reverse bias plus the built-in potential. The field is $E_x=-F$, with $F=d\phi/dx$; positive $F$ drives electrons right and holes left. Poisson's equation is $dF/dx=-\rho/\varepsilon$, with $\rho$ the charge density. $J$ is the magnitude of the current density, $q>0$ the elementary charge, $v$ the saturated electron velocity, and $n$ and $p$ the electron and hole densities. Holes have mobility $\mu_p$ and diffusion coefficient $D_p$; $k_BT$ is the thermal energy.

The first derivation assumed no holes in the collector and uniform $n=J/(qv)$. Raising $J$ until $F(0)=0$ gave

$$
\boxed{J_K=v\left(qN+\frac{2\varepsilon V}{W^2}\right)
=v\left[qN+\frac{2\varepsilon(V_{CB}+V_{bi})}{W^2}\right].} \tag{4}
$$

Thus $J_K=J_0+J_V$, with $J_0=qvN$, $J_V=2\varepsilon vV/W^2$ and slope $s=dJ_K/dV=2\varepsilon v/W^2$. Full depletion requires $J\geq J_0-J_V$, condition (7). The zero-current depletion voltage is $V_d=qNW^2/(2\varepsilon)$.

The second derivation starts at high current, with holes filling part of the collector, and lowers the current until they are gone. For any charge distribution in a layer $a<x<W$,

$$
\phi(W)-\phi(a)=(W-a)F(a)-\frac{1}{\varepsilon}\int_a^W(W-x)\rho\,dx. \tag{10}
$$

The example is a GaN homojunction with $N=2\times10^{16}\ \mathrm{cm^{-3}}$, $W=500$ nm, $V_{CB}=10$ V, $V_{bi}=3.2$ V, $V=13.2$ V, $v=1.5\times10^7$ cm/s and $\varepsilon=7.97\times10^{-13}$ F/cm. It has $J_0=48.1$, $J_V=126.2$ and $J_K=174.3\ \mathrm{kA/cm^2}$, and $s=9.56\ \mathrm{kA/cm^2}$ per volt. The tunnelling exponent in the final table is for a uniform field of 0.528 MV/cm, a gap of 3.4 eV and a single mass of 0.2 free-electron masses.

### The flooded layer

Suppose that holes from the base occupy $0<x<x_p$. Two properties of this layer are needed.

First, it is nearly neutral. The base supplies holes freely, and they collect wherever there is net negative charge and no field to expel them. Their density is therefore $p=n-N$, up to a thin transition at the edge.

Second, it carries little voltage. If recombination is neglected, no steady hole current flows into the collector, so hole drift and diffusion cancel:

$$
qp\mu_pE_x-qD_p\frac{dp}{dx}=0.
$$

With the Einstein relation $D_p=\mu_pk_BT/q$ and $E_x=-F$, this becomes

$$
F=-\frac{k_BT}{q}\frac{d\ln p}{dx}.
$$

Integration across the layer gives a potential rise $(k_BT/q)\ln[p(0)/p(x_p)]$. At 300 K the factor in front is 0.026 V, and the logarithm varies slowly. Against $V=13.2$ V the rise can be neglected at leading order.

The remaining layer, $x_p<x<W$, contains no holes and carries the whole voltage $V$. Its field starts from zero at $x_p$. With saturated velocity its charge density is $\rho=qN-J/v$. Equation (10) with $a=x_p$ and $F(x_p)=0$ then gives

$$
V=\frac{1}{\varepsilon}\left(\frac{J}{v}-qN\right)\int_{x_p}^W(W-x)\,dx
=\frac{(W-x_p)^2}{2\varepsilon}\left(\frac{J}{v}-qN\right). \tag{11}
$$

### Lowering the current to onset

Solving equation (11) for the width of the high-field layer gives

$$
(W-x_p)^2=\frac{2\varepsilon V}{J/v-qN}=\frac{2\varepsilon vV}{J-J_0},
$$

where numerator and denominator have been multiplied by $v$. As $J$ decreases at fixed $V$, the right-hand side grows, so the high-field layer widens and $x_p$ shrinks. The flooded state exists only while $x_p\geq0$, that is, while $W-x_p\leq W$. This requires

$$
\frac{2\varepsilon vV}{J-J_0}\leq W^2,
\qquad\text{hence}\qquad
J\geq J_0+\frac{2\varepsilon vV}{W^2}. \tag{12}
$$

The multiplication by $J-J_0$ does not reverse the inequality, because equation (11) with $V>0$ requires $J>J_0$. The smallest current density that supports a flooded layer is the same $J_K$ as before.

The two derivations approach this value from opposite sides. Below $J_K$ the flooded state is impossible. Above $J_K$ the hole-free state would need a reversed field at the base. At fixed voltage the model thus has one state at each current, and the states join continuously at $x_p=0$.

Since $2\varepsilon vV=J_VW^2$ and $J_V=J_K-J_0$, the width of the flooded layer is

$$
x_p=W\left[1-\sqrt{\frac{J_K-J_0}{J-J_0}}\right],\qquad J\geq J_K. \tag{13}
$$

Just above onset, write $J=J_K+\Delta J$ with $\Delta J\ll J_V$. The square root is then $(1+\Delta J/J_V)^{-1/2}\approx1-\Delta J/(2J_V)$, and

$$
x_p\approx\frac{W\,\Delta J}{2J_V}.
$$

The layer grows linearly at first, by about 2 nm for each $\mathrm{kA/cm^2}$ in the example, and more slowly later.

At $1.5J_K=261.4\ \mathrm{kA/cm^2}$ equation (13) gives

$$
x_p=500\left[1-\sqrt{\frac{126.2}{261.4-48.1}}\right]=115.4\ \mathrm{nm}.
$$

The base has then gained almost a quarter of the collector width. In this model no electron moves faster than $v$, so the electron density in the flooded layer is at least $J/(qv)$. The stored hole charge per area is therefore at least

$$
\left(\frac{J}{v}-qN\right)x_p
=\frac{2.133\times10^5}{1.5\times10^7}\,(1.154\times10^{-5})
=1.6\times10^{-7}\ \mathrm{C/cm^2},
$$

or $0.16\ \mathrm{\mu C/cm^2}$. The actual charge is larger, because electrons cross the nearly field-free layer largely by diffusion, which requires a density gradient. For a neutral layer without hole current and a constant electron diffusion coefficient of $23\ \mathrm{cm^2/s}$, it is about $0.5\ \mathrm{\mu C/cm^2}$. This charge must be brought in and removed when the transistor is switched into and out of the flooded state, which slows the device.

### Holes at finite temperature

Both derivations treat the edge of the hole distribution as sharp. A numerical solution of Poisson's equation removes this assumption. It includes 100 nm of base, with an acceptor density and an equilibrium hole density of $5\times10^{17}\ \mathrm{cm^{-3}}$. The holes follow the Boltzmann factor $e^{-q\phi/k_BT}$ throughout. The electron density in the collector is still held at $J/(qv)$. Electrons in the base are left out, and all acceptors are taken as ionised. Neither simplification describes a real GaN base at this current. With a diffusion coefficient of $23\ \mathrm{cm^2/s}$, carrying the onset current across 100 nm of base by diffusion needs an electron density of the order of $5\times10^{17}\ \mathrm{cm^{-3}}$, comparable with that of the holes, and the usual acceptor, magnesium, is mostly neutral at room temperature. The calculation therefore tests the assumption of a sharp hole edge, not the behaviour of a real base.

Onset is identified by the net hole charge, $qP=q\int(p-N_A)\,dx$, taken over base and collector; $N_A$ is the acceptor density, zero in the collector. Below onset the base edge is depleted to terminate the field $F(0)$, and $P$ is negative. Above onset holes fill the collector, and $P$ is positive. The sign changes at $173.7\ \mathrm{kA/cm^2}$ at 300 K, 0.32% below $J_K$.

The shift can be traced with equation (10), applied from the neutral interior of the base, where $F=0$. When $P=0$, the term with the constant factor $W$ drops out of the holes' moment, and

$$
V=\frac{W^2}{2\varepsilon}\left(\frac{J}{v}-qN\right)+\delta,
\qquad
\delta=\frac{q}{\varepsilon}\int x\,(p-N_A)\,dx.
$$

Some holes have moved from the base, at negative $x$, into the collector, at positive $x$, so $\delta>0$. The current at the sign change is then $J_K-s\delta$. The computed shift of about $0.6\ \mathrm{kA/cm^2}$ and the slope of $9.56\ \mathrm{kA/cm^2}$ per volt give $\delta\approx0.06$ V, which is a little more than twice $k_BT/q$. When the thermal voltage is reduced tenfold, with all other inputs fixed, the deviation falls to 0.032%. The sharp onset is approached in proportion to temperature. The size of $\delta$ also depends on the base: at the same $V$, a hole density ten times larger gives $\delta\approx4k_BT/q$ and a deviation of 0.57% at 300 K.

The same calculation gives the push-out at $1.5J_K$, defined as $P$ divided by $J/(qv)-N$. The result is 116.5 nm at 300 K and 115.5 nm at one tenth of the thermal voltage, against 115.4 nm from equation (13).

### When the velocity depends on the field

Saturated velocity is a weak assumption in both derivations. The field vanishes at the base edge at onset, and electrons in a vanishing field do not drift at a saturated velocity. In GaN the drift velocity also passes through a maximum before it settles to its high-field value.

Let the drift velocity be a function $v(F)$, still without diffusion or holes. The electron density is then $J/[qv(F)]$. Equation (10) with $a=0$ and $F(0)=0$ gives

$$
\varepsilon V=J\int_0^W\frac{W-x}{v(F(x))}\,dx-\frac{qNW^2}{2}.
$$

Define a weighted velocity by

$$
\frac{1}{v_{\mathrm{eff}}}=\frac{2}{W^2}\int_0^W\frac{W-x}{v(F(x))}\,dx. \tag{14}
$$

The integral is then $W^2/(2v_{\mathrm{eff}})$, and solving for $J$ gives

$$
J=v_{\mathrm{eff}}\left(qN+\frac{2\varepsilon V}{W^2}\right).
$$

The form of the onset formula survives, but $v_{\mathrm{eff}}$ depends on the field profile and hence on $V$, $N$ and $W$. The integral converges at the base edge. There $v\approx\mu F$, with $\mu$ the low-field mobility, and Poisson's equation gives $F\,dF/dx\approx J/(\varepsilon\mu)$. Hence $F\propto x^{1/2}$, and $1/v\propto x^{-1/2}$ can be integrated.

As a rough GaN-like curve, take

$$
v(F)=\frac{\mu F+v_sr^7}{1+6r^{0.8}+r^7},\qquad r=\frac{F}{F_c},
$$

with $\mu=900\ \mathrm{cm^2/Vs}$, $F_c=0.22$ MV/cm and $v_s=1.5\times10^7$ cm/s. Its maximum is $2.66\times10^7$ cm/s at 0.214 MV/cm. In the constant-velocity profile at onset, 41% of the collector lies below that field.

With this curve the onset moves to $241.0\ \mathrm{kA/cm^2}$, 38% above $J_K$. The weighted velocity is accordingly $1.38\times1.5\times10^7=2.07\times10^7$ cm/s. Slow electrons next to the base lower it and electrons near the velocity maximum raise it; for these parameters the second effect prevails. Electron diffusion, which matters most where the field is weak, is still left out; with a constant diffusion coefficient of $23\ \mathrm{cm^2/s}$ it raises this onset by about another 3%.

### The model beside a real device

The constant-velocity result should be read as an estimate: the velocity curve alone moves it by 38% in this example, and by 46% (from 318.5 to about $465\ \mathrm{kA/cm^2}$) at four times the doping, and that curve is itself rough. Heating acts the other way. An electron that crosses the collector releases the energy $qV$, so the heat per area at onset is $J_KV=2.30\ \mathrm{MW/cm^2}$. A disc of radius $a$ at uniform temperature on a thick substrate of conductivity $\kappa$ has thermal resistance $1/(4\kappa a)$, the thermal counterpart of the capacitance $8\varepsilon a$ of a conducting disc, with one side active. For $a=1\ \mathrm{\mu m}$ and a rough $\kappa=200$ W/(m K), the steady temperature rise is

$$
\Delta T=\frac{J_KV\,\pi a^2}{4\kappa a}
=\frac{(2.30\times10^{10})\,\pi\,(10^{-6})}{4\times200}=90\ \mathrm{K}.
$$

This value is for a disc held at uniform temperature; the same heat released uniformly over the disc gives a mean rise of 98 K and 115 K at the centre. With the 90 K value, if the velocity falls by a rough 0.1% per kelvin, $J_K$ falls by 9% to first order, or by 8% once the smaller current's smaller heat is included. Starting from the higher onset found with the velocity curve, the same estimate gives a fall of about 11%. Short pulses heat the device less. Velocity overshoot, which makes the velocity depend on more than the local field, sideways spreading of the current, and polarisation charge where the base is made of another nitride alloy, lie outside the model and have not been sized.

### What each derivation assumes

Both derivations use one dimension, uniform doping, a fixed internal voltage and saturated electron velocity. At onset the high-field layer of the second derivation fills the collector, so there the two rely on saturated velocity over the same width. Equation (14) therefore corrects both.

They differ in what they assume about holes. The first assumes that there are none, and finds the current at which this assumption fails. Apart from the value of $V_{bi}$, which depends on the hole density in the base, it needs no information about the holes there. It also gives the fields below onset, and with them the condition for full depletion, provided that the base is doped heavily enough for its depleted edge to take up little voltage. It does not say what happens above $J_K$.

The second assumes that the base can supply as many holes as neutrality demands, and that the flooded layer carries negligible voltage. In return it gives the width of the layer and shows that push-out grows continuously from zero. It requires no assumption about the electron velocity inside the flooded layer, because that layer does not enter equation (11). It says nothing about the fields below onset.

The difference matters if a valence-band step at the junction blocks the holes. The first derivation still gives the current at which the base-edge field vanishes. The second no longer applies, since no neutral layer can form. Above $J_K$ the field at the base edge can then reverse and set up a potential barrier for the electrons, a state that neither derivation describes. Where holes enter freely, $J_K$ marks both the end of the hole-free collector and the beginning of the flooded one.

The main computed values for the GaN collector are collected in the numerical output.

## Calculated quantities

```
Relative permittivity (rough)            9.0
Collector donor density N                2.00e+16 cm^-3
Collector width W                        500 nm
Saturated velocity v (rough)             1.50e+07 cm/s
Collector-base bias V_CB                 10.0 V
Built-in potential V_bi (rough)          3.2 V
Total potential V                        13.2 V
Zero-current depletion voltage V_d       5.03 V
Doping term J_0 = q v N                  48.1 kA/cm2
Voltage term 2 eps v V/W^2               126.2 kA/cm2
Onset J_K, formula                       174.3 kA/cm2
Onset J_K, converted                     1.743 mA/um2
Onset, finite-difference Poisson         174.3 kA/cm2
Slope dJ_K/dV                            9.56 kA/cm2 per V
Electron density at onset                7.25e+16 cm^-3
J=0: field at base edge                  0.365 MV/cm
J=0: field at subcollector edge          0.163 MV/cm
J=J_0: uniform field                     0.264 MV/cm
J=J_K: field at subcollector edge        0.528 MV/cm
Higher-doped case: N                     8.00e+16 cm^-3
Higher-doped case: V_d                   20.11 V
Higher-doped case: J_K                   318.5 kA/cm2
Base hole density in hole model          5.0e+17 cm^-3
Temperature in hole model                300 K
Onset with thermal holes                 173.7 kA/cm2
  its deviation from J_K                 0.32 %
  deviation at kT/10                     0.032 %
Current for push-out, 1.5 J_K            261.4 kA/cm2
Push-out width, formula                  115.4 nm
Push-out width, thermal holes            116.5 nm
Push-out width, holes at kT/10           115.5 nm
Low-field mobility (rough)               900 cm2/Vs
Peak velocity of rough curve             2.66e+07 cm/s
Field at peak velocity                   0.214 MV/cm
Part of W below that field at J_K        41 %
Onset with velocity-field curve          241.0 kA/cm2
  change from J_K                        +38.3 %
Subcollector donor density               5.0e+18 cm^-3
Subcollector voltage drop at onset       0.139 V
Breakdown field (rough)                  3.0 MV/cm
Peak field / breakdown field             0.176
Interband tunnelling exponent            363
Heat per area J_K V                      2.30 MW/cm2
Heated disc radius                       1.0 um
Thermal conductivity (rough)             200 W/(m K)
Steady temperature rise                  90 K
Assumed velocity loss (rough)            0.1 % per K
First-order fall of J_K by heating       9 %
```
